# Why semilocal exchange mimics left-right correlation in stretched H2: test program

```python
"""Exchange and correlation holes of H2 on stretching (atomic units).

Result under test: the exact exchange hole -n(r')/2 is shared equally by both
atoms; adding the correlation hole gives a hole on the reference electron's
atom when H2 is stretched. Semilocal exchange has a local hole from the start,
so its energy contains part of the left-right correlation energy.
n: density; R: bond length; side A: z < 0; V: variance of the electron number
on side A; Ex, Ec: exact exchange and correlation energies for the density of
the full-CI state; Wxc: interaction energy of the full-coupling hole;
Tc: kinetic part of Ec. Full CI is complete only within the chosen basis.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.special import spherical_jn
from pyscf import gto, scf, fci
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BASIS = "aug-cc-pvtz"


def spheroidal_grid(R, n_xi=80, n_eta=40, n_phi=8):
    """Prolate spheroidal quadrature, split exactly at the midplane."""
    a = R / 2
    t, wt = np.polynomial.legendre.leggauss(n_xi)
    s = 2.0 * (1 + t) / (1 - t)
    ws = wt * 4.0 / (1 - t) ** 2
    xi, wxi = 1 + s / a, ws / a
    g, wg = np.polynomial.legendre.leggauss(n_eta)
    eta = np.concatenate([(g - 1) / 2, (g + 1) / 2])
    weta = np.concatenate([wg / 2, wg / 2])
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    X, E, P = np.meshgrid(xi, eta, phi, indexing="ij")
    rho = a * np.sqrt((X**2 - 1) * (1 - E**2))
    pts = np.stack([rho * np.cos(P), rho * np.sin(P), a * X * E], axis=-1)
    w = (a**3 * (X**2 - E**2) * wxi[:, None, None] * weta[None, :, None]
         * 2 * np.pi / n_phi)
    return np.ascontiguousarray(pts.reshape(-1, 3)), w.ravel()


def singlet_ground_state(h, eri):
    """Lowest symmetric two-electron function, as a coefficient matrix."""
    m = len(h)
    one = np.eye(m)
    H = (np.einsum("pr,qs->pqrs", h, one) + np.einsum("pr,qs->pqrs", one, h)
         + eri.transpose(0, 2, 1, 3))
    p, q = np.triu_indices(m)
    norm = np.where(p == q, 0.5, np.sqrt(0.5))
    H = H.reshape(m * m, m * m)
    rows = H[p * m + q]
    Hs = 2 * np.outer(norm, norm) * (rows[:, p * m + q] + rows[:, q * m + p])
    e, c = eigh(Hs, subset_by_index=[0, 0])
    M = np.zeros((m, m))
    M[p, q] = c[:, 0] * norm
    return e[0], M + M.T


def functional_energy(code, rho, w):
    arg = rho[0] if code == "LDA," else rho
    return float(np.sum(w * rho[0] * libxc.eval_xc(code, arg, spin=0)[0]))


# LDA exchange hole: shell integrals and its share beyond a plane
x = np.linspace(1e-8, 400.0, 200001)
j1sq = spherical_jn(1, x) ** 2
c1 = cumulative_trapezoid(j1sq, x, initial=0)
c2 = cumulative_trapezoid(j1sq / x, x, initial=0)
I1 = c1[-1] - c1 + 1 / (2 * x[-1])
I2 = c2[-1] - c2 + 1 / (4 * x[-1] ** 2)
beyond_plane = 3 / np.pi * (I1 - x * I2)
c3 = cumulative_trapezoid(I2, x, initial=0)
by_planes = 3 / np.pi * (c3[-1] - c3 + 1 / (4 * x[-1]))
low = x < 30
assert np.max(np.abs(beyond_plane - by_planes)[low]) < 1e-4
assert abs(6 / np.pi * I1[0] - 1) < 1e-4            # unit hole charge
n_test = 0.2
kf_test = (3 * np.pi**2 * n_test) ** (1 / 3)
eps_hole = -3 * kf_test / np.pi * I2[0]
eps_lib = libxc.eval_xc("LDA,", np.array([n_test]), spin=0)[0][0]
assert abs(eps_hole - eps_lib) < 1e-5


def analyse(R):
    mol = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]],
                basis=BASIS, unit="Bohr", verbose=0)
    S = mol.intor("int1e_ovlp")
    sv, U = np.linalg.eigh(S)
    X = U / np.sqrt(sv)
    T = X.T @ mol.intor("int1e_kin") @ X
    h = T + X.T @ mol.intor("int1e_nuc") @ X
    eri = np.einsum("ijkl,ip,jq,kr,ls->pqrs", mol.intor("int2e", aosym="s1"),
                    X, X, X, X, optimize=True)
    e, C = singlet_ground_state(h, eri)
    D = 2 * C @ C.T
    pts, w = spheroidal_grid(R)
    ao = mol.eval_gto("GTOval_sph_deriv1", pts)
    s_grid = ao[0].T @ (w[:, None] * ao[0])
    assert np.max(np.abs(s_grid - S)) < 1e-5
    f = ao[0] @ X
    fD = f @ D
    n = np.sum(fD * f, axis=1)
    grad = np.array([2 * np.sum(fD * (ao[k] @ X), axis=1) for k in (1, 2, 3)])
    rho = np.vstack([n, grad])
    A = pts[:, 2] < 0
    SA = f[A].T @ (w[A, None] * f[A])
    SB = f[~A].T @ (w[~A, None] * f[~A])

    # route 1: hole charges point by point, averaged over references on A
    v = f[A] @ C
    NA, NB = np.sum(w[A] * n[A]), np.sum(w[~A] * n[~A])
    other_A = 2 * np.sum((v @ SA) * v, axis=1)      # n(r) * charge on A
    other_B = 2 * np.sum((v @ SB) * v, axis=1)
    near = np.sum(w[A] * (other_A - n[A] * NA)) / NA
    far = np.sum(w[A] * (other_B - n[A] * NB)) / NA
    # route 2: probabilities of finding 0, 1, 2 electrons on A
    prob = [np.trace(C @ SB @ C @ SB), 2 * np.trace(C @ SA @ C @ SB),
            np.trace(C @ SA @ C @ SA)]
    mean = sum(k * pk for k, pk in enumerate(prob))
    V = sum((k - mean) ** 2 * pk for k, pk in enumerate(prob))
    assert abs(sum(prob) - 1) < 1e-4 and abs(mean - 1) < 1e-4
    assert abs(near + (1 - V)) < 1e-4 and abs(far + V) < 1e-4

    vee = np.einsum("pq,rs,prqs->", C, C, eri, optimize=True)
    J = 0.5 * np.einsum("pr,qs,prqs->", D, D, eri, optimize=True)
    Ex, Wxc = -J / 2, vee - J
    ok = n > 1e-14
    Ts = np.sum(w[ok] * np.sum(grad[:, ok] ** 2, axis=0) / (8 * n[ok]))
    Tc = np.sum(T * D) - Ts
    assert Tc > -1e-4
    y = (3 * np.pi**2 * np.abs(n)) ** (1 / 3) * np.abs(pts[:, 2])
    lda_far = np.sum(w * n * np.interp(y, x, beyond_plane)) / np.sum(w * n)

    def hole(z_ref, z_other):
        """n, exchange, correlation and total hole at a point on the axis."""
        g = mol.eval_gto("GTOval_sph",
                         np.array([[0, 0, z_ref], [0, 0, z_other]])) @ X
        n_ref, n_oth = g[0] @ D @ g[0], g[1] @ D @ g[1]
        total = 2 * (g[0] @ C @ g[1]) ** 2 / n_ref - n_oth
        return n_oth, -n_oth / 2, total + n_oth / 2, total

    def near_charge(z_ref):
        g = mol.eval_gto("GTOval_sph", np.array([[0, 0, z_ref]]))[0] @ X
        u = C @ g
        return 2 * u @ SA @ u / (g @ D @ g) - NA

    return dict(mol=mol, E=e + 1 / R, V=V, near=near, far=far, Ex=Ex,
                Wxc=Wxc, Wc=Wxc - Ex, Tc=Tc, Ec=Wxc - Ex + Tc,
                lda=functional_energy("LDA,", rho, w),
                pbe=functional_energy("PBE,", rho, w),
                pbec=functional_energy(",PBE", rho, w),
                lda_far=lda_far, hole=hole, near_charge=near_charge)


distances = [1.4, 3.0, 5.0, 10.0]
res = {R: analyse(R) for R in distances}
eq, st = res[1.4], res[10.0]

# independent CI solver, and exchange integral of a real determinant
mf = scf.RHF(eq["mol"]).run()
assert abs(fci.FCI(mf).kernel()[0] - eq["E"]) < 1e-6
dm = mf.make_rdm1()
vj, vk = mf.get_jk(dm=dm)
assert abs(-0.25 * np.sum(dm * vk) + 0.5 * 0.5 * np.sum(dm * vj)) < 1e-8

# isolated hydrogen atom with its exact 1s density
t, wt = np.polynomial.legendre.leggauss(200)
r = 15 * (t + 1)
wr = 15 * wt * 4 * np.pi * r**2
n1 = np.exp(-2 * r) / np.pi
rho1 = np.vstack([n1, -2 * n1, 0 * n1, 0 * n1])
atom = {}
for code in ("LDA,", "PBE,"):
    unpol = functional_energy(code, rho1, wr)
    arg = rho1[0] if code == "LDA," else rho1
    pol = np.sum(wr * n1 * libxc.eval_xc(code, (arg, 0 * arg), spin=1)[0])
    atom[code] = (unpol, pol)
assert abs(atom["LDA,"][1] / atom["LDA,"][0] - 2 ** (1 / 3)) < 1e-5

# stretched limit: holes and energies
R = 10.0
assert abs(st["Wxc"] + 5 / 8) < 0.004
assert abs(st["Ex"] + 5 / 16 + 1 / (2 * R)) < 0.004
assert abs(st["Wc"] + 5 / 16 - 1 / (2 * R)) < 0.004
assert abs(st["Tc"]) < 0.005
assert st["V"] < 0.01 and st["lda_far"] < 0.15
hole_A, hole_B = st["hole"](-R / 2, -R / 2), st["hole"](-R / 2, R / 2)
assert abs(hole_A[3] / hole_A[0] + 1) < 0.01
assert abs(hole_B[3] / hole_B[0]) < 0.01
scan = []
for z in (-5.0, -3.0, -2.0, -1.0):
    a2, b2 = np.exp(-2 * abs(z + R / 2)), np.exp(-2 * abs(z - R / 2))
    scan.append((z, st["near_charge"](z), -a2 / (a2 + b2)))
    assert abs(scan[-1][1] - scan[-1][2]) < 0.02
# semilocal exchange: additive over atoms, and mimicry grows on stretching
assert abs(st["lda"] - 2 * atom["LDA,"][0]) < 0.004
assert abs(st["pbe"] - 2 * atom["PBE,"][0]) < 0.004
for key in ("lda", "pbe"):
    assert np.all(np.diff([res[d][key] - res[d]["Ex"] for d in distances]) < 0)
assert abs(eq["pbe"] - eq["Ex"]) < 0.03 and st["pbe"] - st["Ex"] < -0.1
share = {k: (st[k] - st["Ex"]) / st["Ec"] for k in ("lda", "pbe")}
assert 0 < share["lda"] < share["pbe"] < 1
errors = {}
for d in distances:
    q = res[d]
    exact = q["Ex"] + q["Ec"]
    errors[d] = (q["Ex"] + q["pbec"] - exact, q["pbe"] + q["pbec"] - exact)
assert abs(errors[R][1]) < 0.5 * abs(errors[R][0])

print("H2, full CI, basis", BASIS, "; R in bohr, energies in hartree")
print("Mean hole charges (units of e count), reference on side A")
print("R | total near | total far | corr. near | LDA-x far")
for d in distances:
    q = res[d]
    print(f"{d:4.1f} | {q['near']:.4f} | {q['far']:.4f} | "
          f"{q['near'] + 0.5:.4f} | {-q['lda_far']:.4f}")
print("Variance V of electron number on side A (dimensionless)")
print("  " + ", ".join(f"R={d}: {res[d]['V']:.5f}" for d in distances))
print("Holes, reference at nucleus A (bohr^-3): n, n_x, n_c, n_xc")
for d in (1.4, 10.0):
    for name, z in (("A", -d / 2), ("B", d / 2)):
        vals = res[d]["hole"](-d / 2, z)
        print(f"  R={d}, at {name}: " + ", ".join(f"{u:.4f}" for u in vals))
print("R=10: z_ref (bohr) | near charge, CI | Heitler-London")
for z, ci, hl in scan:
    print(f"  {z:.1f} | {ci:.4f} | {hl:.4f}")
print("R | E total | exact Ex | Wxc | Wc | Tc | Ec")
for d in distances:
    q = res[d]
    print(f"{d:4.1f} | " + " | ".join(
        f"{q[k]:.4f}" for k in ("E", "Ex", "Wxc", "Wc", "Tc", "Ec")))
print("R | LDA x | PBE x | LDA x - Ex | PBE x - Ex | PBE c")
for d in distances:
    q = res[d]
    print(f"{d:4.1f} | {q['lda']:.4f} | {q['pbe']:.4f} | "
          f"{q['lda'] - q['Ex']:.4f} | {q['pbe'] - q['Ex']:.4f} | "
          f"{q['pbec']:.4f}")
print("R | error of Ex + PBE c | error of PBE x + PBE c (hartree)")
for d in distances:
    print(f"{d:4.1f} | {errors[d][0]:.4f} | {errors[d][1]:.4f}")
print(f"R=10: (LDA x - Ex)/Ec = {share['lda']:.3f}")
print(f"R=10: (PBE x - Ex)/Ec = {share['pbe']:.3f}")
print(f"R=10: Ec = {st['Ec'] * HARTREE_EV:.2f} eV")
print(f"R=10: PBE x - Ex = {(st['pbe'] - st['Ex']) * HARTREE_EV:.2f} eV")
print("H atom exchange (hartree): unpolarized | polarized")
for code, name in (("LDA,", "LDA"), ("PBE,", "PBE")):
    print(f"  {name}: {atom[code][0]:.4f} | {atom[code][1]:.4f}")
for code, name in (("LDA,", "LDA"), ("PBE,", "PBE")):
    limit = (2 * atom[code][0] + 5 / 16) / (-5 / 16)
    print(f"R to infinity: {name} share of Ec = {limit:.3f}")
print(f"LDA unpolarized/polarized = {atom['LDA,'][0] / atom['LDA,'][1]:.4f}")
print("done: every assertion held")
```

Running it gives:

```
H2, full CI, basis aug-cc-pvtz ; R in bohr, energies in hartree
Mean hole charges (units of e count), reference on side A
R | total near | total far | corr. near | LDA-x far
 1.4 | -0.5748 | -0.4252 | -0.0748 | -0.3283
 3.0 | -0.7531 | -0.2469 | -0.2531 | -0.2622
 5.0 | -0.9618 | -0.0382 | -0.4618 | -0.1683
10.0 | -0.9997 | -0.0003 | -0.4997 | -0.0822
Variance V of electron number on side A (dimensionless)
  R=1.4: 0.42521, R=3.0: 0.24695, R=5.0: 0.03823, R=10.0: 0.00026
Holes, reference at nucleus A (bohr^-3): n, n_x, n_c, n_xc
  R=1.4, at A: 0.4093, -0.2046, -0.1318, -0.3364
  R=1.4, at B: 0.4093, -0.2046, 0.0524, -0.1523
  R=10.0, at A: 0.2870, -0.1435, -0.1435, -0.2870
  R=10.0, at B: 0.2870, -0.1435, 0.1435, 0.0000
R=10: z_ref (bohr) | near charge, CI | Heitler-London
  -5.0 | -0.9999 | -1.0000
  -3.0 | -0.9999 | -1.0000
  -2.0 | -0.9995 | -0.9997
  -1.0 | -0.9821 | -0.9820
R | E total | exact Ex | Wxc | Wc | Tc | Ec
 1.4 | -1.1726 | -0.6608 | -0.7333 | -0.0725 | 0.0327 | -0.0399
 3.0 | -1.0563 | -0.4769 | -0.5953 | -0.1184 | 0.0418 | -0.0766
 5.0 | -1.0033 | -0.4096 | -0.6160 | -0.2064 | 0.0222 | -0.1842
10.0 | -0.9997 | -0.3623 | -0.6246 | -0.2623 | 0.0004 | -0.2619
R | LDA x | PBE x | LDA x - Ex | PBE x - Ex | PBE c
 1.4 | -0.5693 | -0.6501 | 0.0915 | 0.0107 | -0.0436
 3.0 | -0.4347 | -0.5058 | 0.0423 | -0.0289 | -0.0366
 5.0 | -0.4225 | -0.5029 | -0.0128 | -0.0933 | -0.0303
10.0 | -0.4252 | -0.5077 | -0.0629 | -0.1454 | -0.0298
R | error of Ex + PBE c | error of PBE x + PBE c (hartree)
 1.4 | -0.0037 | 0.0069
 3.0 | 0.0400 | 0.0111
 5.0 | 0.1539 | 0.0606
10.0 | 0.2321 | 0.0867
R=10: (LDA x - Ex)/Ec = 0.240
R=10: (PBE x - Ex)/Ec = 0.555
R=10: Ec = -7.13 eV
R=10: PBE x - Ex = -3.96 eV
H atom exchange (hartree): unpolarized | polarized
  LDA: -0.2127 | -0.2680
  PBE: -0.2540 | -0.3059
R to infinity: LDA share of Ec = 0.362
R to infinity: PBE share of Ec = 0.626
LDA unpolarized/polarized = 0.7937
done: every assertion held
```
